# Piezoelectric Scattering in GaAs from the Christoffel Equation on a Spherical Grid

For GaAs at 40 K, with rough room-temperature values of the permittivity and moduli, the three acoustic branches give a piezoelectric mobility of $1.294\times10^6$ cm²/Vs. If the elastic moduli are first averaged over direction, the result is $1.122\times10^6$ cm²/Vs, which is 13.3% lower. If the sound velocities along [100] are used for all directions, the result is only 3.0% low. In this example an average over the whole sphere does worse than the single direction [100], though better than [110] or [111]. The average is biased mainly because it ignores which strains carry the piezoelectric field. The [100] result is good because of a partial cancellation that depends on the ratios of the moduli.

## The three branches

Let $\mathbf n$ be the unit wavevector, $\mathbf q=q\mathbf n$, and $\rho$ the mass density. A plane wave with polarization $\mathbf e$, inserted in $\rho\ddot u_i=C_{ijkl}\partial_j\partial_l u_k$, gives the Christoffel equation
$$\Gamma\mathbf e_\lambda=\rho v_\lambda^2\mathbf e_\lambda,\qquad \Gamma_{ik}=C_{ijkl}n_jn_l .$$
The small electric contribution to the stiffness is left out here and sized later. For a cubic crystal
$$\Gamma_{ik}=(C_{12}+C_{44})n_in_k+(C_{44}+Cn_i^2)\delta_{ik},\qquad C=C_{11}-C_{12}-2C_{44},$$
with no sum over $i$. Elastic isotropy means $C=0$.

The example uses rough typical values: $C_{11},C_{12},C_{44}=119,54,59$ GPa and $\rho=5.3$ g/cm³. Hence $C=119-54-118=-53$ GPa.

Along [110] the eigenvalues of $\Gamma$ are $(C_{11}-C_{12})/2$ for polarization $[1\bar10]$, $C_{44}$ for [001], and $(C_{11}+C_{12}+2C_{44})/2$ for [110]. The velocities are 2476, 3336 and 5240 m/s. For instance, $\sqrt{59\times10^9/5300}=3336$ m/s.

## The potential of each branch

In zincblende, with engineering shear strains, $P_x=e_{14}(\partial_yu_z+\partial_zu_y)$, and cyclically. Sound is slow compared with light, so the field is electrostatic. Without free charge, $\nabla\cdot(-\varepsilon\nabla\phi+\mathbf P)=0$, where $\varepsilon$ is the absolute static permittivity.

For $\mathbf u=\mathbf a\cos(\mathbf q\cdot\mathbf r)$, two derivatives act on the cosine and each pair of components occurs twice:
$$\nabla\cdot\mathbf P=-2e_{14}(q_yq_za_x+q_zq_xa_y+q_xq_ya_z)\cos(\mathbf q\cdot\mathbf r).$$
Since $\nabla^2\phi=-q^2\phi$, the minus signs cancel:
$$\phi=\frac{e_{14}}{\varepsilon}\,\mathbf g\cdot\mathbf u,\qquad \mathbf g=2(n_yn_z,\;n_zn_x,\;n_xn_y).$$
The potential per unit displacement does not depend on $q$. Branch $\lambda$ couples through $h_\lambda=\mathbf g\cdot\mathbf e_\lambda$. Along [110], $\mathbf g=(0,0,1)$, so the entire coupling belongs to the wave with modulus $C_{44}$. The softer shear wave has $h=0$.

## Summing the branches

The squared matrix element for one phonon in volume $V$ is
$$|M_\lambda|^2=\left(\frac{e\,e_{14}}{\varepsilon}\right)^2h_\lambda^2\,\frac{\hbar}{2\rho V\omega_\lambda}\left(N_\lambda+\tfrac12\pm\tfrac12\right).$$
The upper sign is emission, the lower absorption. Because $\mathbf g(-\mathbf n)=\mathbf g(\mathbf n)$, both processes have the same coupling for a given momentum transfer. When $\hbar\omega_\lambda\ll kT$, their sum contains $2N_\lambda+1\simeq2kT/\hbar\omega_\lambda$. With $\omega_\lambda=v_\lambda q$,
$$V\sum_\lambda|M_\lambda|^2=\frac{S}{q^2}A(\mathbf n),\qquad S=\left(\frac{e\,e_{14}}{\varepsilon}\right)^2kT,\qquad A=\sum_\lambda\frac{h_\lambda^2}{\rho v_\lambda^2}.$$
The polarizations are orthonormal, so $\Gamma^{-1}=\sum_\lambda\mathbf e_\lambda\mathbf e_\lambda^T/(\rho v_\lambda^2)$ and
$$A(\mathbf n)=\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g .$$
In this classical regime the total coupling needs a linear solve but no eigenvectors, and the density drops out. Diagonalization is still needed for the velocities and the share of each branch.

## From coupling to mobility

Take a spherical parabolic band of mass $m$ and neglect the phonon energy in the electron's energy balance. Let the displaced distribution be proportional to $k_z$. Multiplying the collision term by $k_z$ and symmetrizing in initial and final states gives the direction-averaged momentum-loss rate
$$\frac1\tau=\frac{2\pi}{\hbar}SD(E)\,\frac{\tfrac12\langle (k_z'-k_z)^2A/q^2\rangle}{k^2/3},\qquad D=\frac{mk}{2\pi^2\hbar^2}.$$
Here $D$ is the density of states per spin and volume, and $\mathbf k,\mathbf k'$ are independently uniform on the energy shell. Their joint distribution is unchanged by a common rotation, so the direction $\mathbf n$ of $\mathbf q=\mathbf k'-\mathbf k$ is uniform too. The ratio $(k_z'-k_z)^2/q^2$ is $n_z^2$, and cubic symmetry gives $\langle n_z^2A\rangle=\langle A\rangle/3$. Thus
$$\frac1\tau=\frac{\pi SD\langle A\rangle}{\hbar k^2}=\frac{Sm\langle A\rangle}{2\pi\hbar^3k}.$$

Since $\tau\propto k\propto E^{1/2}$, write $\tau=\tau_1(E/kT)^{1/2}$. For a nondegenerate gas the transport average is
$$\bar\tau=\tau_1\frac{\int_0^\infty x^2e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}=\tau_1\frac{2}{3\sqrt\pi/4}=\frac{8}{3\sqrt\pi}\tau_1 .$$
At $E=kT$, $\hbar k=\sqrt{2mkT}$. Substitution in $\mu=e\bar\tau/m$ gives
$$\mu=\frac{16\sqrt{2\pi}}3\,\frac{\hbar^2\varepsilon^2}{e\,e_{14}^2m^{3/2}(kT)^{1/2}\langle A\rangle}.$$
With everything else fixed, a relative error $\delta$ in $\langle A\rangle$ changes the mobility by $1/(1+\delta)-1$.

The distribution $k_z$ is a trial function, because an anisotropic $A$ admixes higher cubic harmonics. Let $\psi_0=k_z/k$, let the other $\psi_i$ be harmonics of orders 3 and 5, and let $M_{ij}=\langle\Delta\psi_i\Delta\psi_jA/q^2\rangle$, where $\Delta$ is the change in a collision. The electric field drives only $\psi_0$, so the mobility is multiplied by
$$M_{00}(M^{-1})_{00}=\frac{M_{00}}{M_{00}-\mathbf m^TR^{-1}\mathbf m}\ge1,$$
where $\mathbf m$ is the coupling column and $R$ the block of higher harmonics. The one order-3 function and the two order-5 functions of the required symmetry raise the mobility by 0.18%; adding orders 7 and 9 brings this to 0.19%. The plain mean $\langle A\rangle$ is therefore adequate here.

## Quadrature and its error

The grid has $N$ Gauss–Legendre nodes $z_i$ in $\cos\theta$, with weights $w_i$, and $2N$ azimuths:
$$\varphi_j=\left(j+\tfrac12\right)\frac{\pi}{N},\qquad \langle F\rangle\simeq\sum_{i=1}^{N}\sum_{j=0}^{2N-1}\frac{w_i}{4N}F(z_i,\varphi_j).$$
The weights sum to one because $\sum_iw_i=2$. At each node the algorithm is:

1. Form $\Gamma$ and $\mathbf g$.
2. Diagonalize $\Gamma$ and sort the eigenvalues $\rho v_\lambda^2$.
3. Evaluate $h_\lambda^2/(\rho v_\lambda^2)$ and accumulate the three branch means.
4. Compare their sum with $\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g$.

Errors relative to a $96\times192$ grid are:

| Grid | Total $\langle A\rangle$ | Slow transverse part |
|---|---:|---:|
| $8\times16$ | $2.2\times10^{-4}$ | $1.4\times10^{-1}$ |
| $16\times32$ | $9.6\times10^{-9}$ | $6.4\times10^{-3}$ |
| $24\times48$ | $4.5\times10^{-13}$ | $2.4\times10^{-3}$ |

The total is a ratio of polynomials in $\mathbf n$, and its denominator $\det\Gamma$ is nonzero in a stable crystal. It is therefore smooth over the sphere. Its error falls by about $2\times10^4$ for each increase of 8 in $N$, as expected of geometric convergence.

A separate transverse branch lacks this smoothness. Along [111], for example, $n_i^2=1/3$ and
$$\Gamma=(C_{12}+C_{44})\mathbf n\mathbf n^T+(C_{44}+C/3)I,$$
so the two transverse eigenvalues coincide. Nearby, their eigenvectors depend on the direction of approach. Sorting by velocity then produces a function that polynomials approximate slowly. Adding the two transverse terms removes the dependence on the choice of eigenvectors. A grid that is ample for the mobility may still be poor for a branch-resolved table.

On the finest grid the contributions to $\langle A\rangle$ are:

| Branch | Mean velocity (m/s) | Contribution (TPa⁻¹) | Share |
|---|---:|---:|---:|
| Slow transverse | 2769 | 1.592 | 15.4% |
| Fast transverse | 3212 | 6.097 | 59.1% |
| Longitudinal | 5162 | 2.622 | 25.4% |

Away from symmetry directions the branch names are approximate, since the polarizations are neither parallel nor perpendicular to $\mathbf n$. The sum is $\langle A\rangle=10.311$ TPa⁻¹.

## The isotropic formula

For an isotropic solid, $\Gamma=c_l\mathbf n\mathbf n^T+c_t(I-\mathbf n\mathbf n^T)$. Put $p=n_xn_yn_z$. The longitudinal coupling is $h_L=\mathbf g\cdot\mathbf n=6p$.

The angular moments follow from a vector with three independent unit Gaussian components. Its moments factor into a radial and an angular part, so
$$\langle n_x^{2a}n_y^{2b}n_z^{2c}\rangle=\frac{(2a-1)!!(2b-1)!!(2c-1)!!}{(2a+2b+2c+1)!!},\qquad(-1)!!=1.$$
Thus $\langle p^2\rangle=1/105$ and $\langle n_x^2n_y^2\rangle=1/15$, which give
$$\langle h_L^2\rangle=\frac{36}{105}=\frac{12}{35},\qquad \langle h_T^2\rangle=\langle g^2\rangle-\frac{12}{35}=\frac{12}{15}-\frac{12}{35}=\frac{16}{35}.$$
The second value covers both transverse branches together. Therefore
$$A_{\rm iso}=\frac{12}{35c_l}+\frac{16}{35c_t}.$$

To average the moduli, use $\mathbf n\cdot\Gamma\cdot\mathbf n=C_{12}+2C_{44}+C\sum_in_i^4$ and $\langle\sum_in_i^4\rangle=3/5$. The trace of $\Gamma$ is $C_{12}+4C_{44}+C$. Half of what remains after subtracting the longitudinal mean is the transverse mean:
$$c_l=C_{12}+2C_{44}+\tfrac35C,\qquad c_t=C_{44}+\tfrac15C .$$
For the example these are 140.2 and 48.4 GPa. The longitudinal and transverse terms are 2.445 and 9.445 TPa⁻¹, with sum 11.891 TPa⁻¹ before rounding of the terms.

Compared with the branch calculation, the longitudinal term is slightly too small. The transverse term is too large: 9.445 against $1.592+6.097=7.689$ TPa⁻¹. The net excess is 15.3% of the full $\langle A\rangle$.

## Why the average is biased

For any vector $\mathbf x$ and positive-definite $\Gamma$,
$$\mathbf g\Gamma^{-1}\mathbf g-(2\mathbf g\cdot\mathbf x-\mathbf x\Gamma\mathbf x)=(\mathbf x-\Gamma^{-1}\mathbf g)\Gamma(\mathbf x-\Gamma^{-1}\mathbf g)\ge0 .$$
Choose $\mathbf x=\alpha\mathbf L+\beta\mathbf T$, where $\mathbf L=6p\mathbf n$ and $\mathbf T=\mathbf g-\mathbf L$, with $\alpha$ and $\beta$ independent of direction. Let $\mathbf b=(12/35,16/35)$, and let $B$ contain the means of $\mathbf L\Gamma\mathbf L$, $\mathbf L\Gamma\mathbf T$ and $\mathbf T\Gamma\mathbf T$. Maximizing $2\mathbf b\cdot\mathbf a-\mathbf a^TB\mathbf a$ over $\mathbf a=(\alpha,\beta)$ gives $\mathbf a=B^{-1}\mathbf b$ and
$$\langle A\rangle\ge A_B=\mathbf b^TB^{-1}\mathbf b .$$

The parts of $B$ proportional to $C$ need $\sum_in_i^2x_iy_i$. Since $n_ig_i=2p$, we have $n_iL_i=6pn_i^2$ and $n_iT_i=2p(1-3n_i^2)$. Hence
$$\sum_in_i^2L_i^2=36p^2\sum_in_i^4,$$
$$\sum_in_i^2T_i^2=4p^2\Bigl(9\sum_in_i^4-3\Bigr),$$
$$\sum_in_i^2L_iT_i=12p^2\Bigl(1-3\sum_in_i^4\Bigr).$$
With $\langle p^2\sum_in_i^4\rangle=3\cdot15/10395=1/231$, their means are $12/77$, $16/385$ and $-16/385$. The matrix elements are
$$B_{LL}=\tfrac{12}{35}(C_{12}+2C_{44})+\tfrac{12}{77}C,\quad B_{TT}=\tfrac{16}{35}C_{44}+\tfrac{16}{385}C,\quad B_{LT}=-\tfrac{16}{385}C.$$

Dividing $B_{TT}$ by $16/35$ shows that transverse piezoelectric strain samples $C_{44}+C/11=54.2$ GPa. The uniform average uses $C_{44}+C/5=48.4$ GPa. It gives too much weight to soft shear waves that carry little potential.

This is not the whole error, because $B_{LT}$ mixes the two parts. At $C=0$ the best $\mathbf x$ lies in the chosen two-vector space, so the bound misses $\langle A\rangle$ only at order $C^2$. Its first-order term can therefore be used for $\langle A\rangle$. Write $l=C_{12}+2C_{44}$ and $t=C_{44}$. Expansion gives
$$\langle A\rangle=\frac{12}{35l}+\frac{16}{35t}-C\left(\frac{12}{77l^2}-\frac{32}{385lt}+\frac{16}{385t^2}\right)+O(C^2),$$
$$A_{\rm iso}=\frac{12}{35l}+\frac{16}{35t}-C\left(\frac{36}{175l^2}+\frac{16}{175t^2}\right)+O(C^2).$$
Subtracting,
$$A_{\rm iso}-\langle A\rangle=-\frac{C}{1925}\left(\frac{96}{l^2}+\frac{160}{lt}+\frac{96}{t^2}\right)+O(C^2).$$
Every term in the bracket is positive. For weak anisotropy the averaged moduli overestimate scattering when $C<0$ and underestimate it when $C>0$. A strongly anisotropic case agrees: with $C_{11}$ and $C_{12}$ held fixed and $C_{44}$ reduced to 20 GPa, $C=+25$ GPa and the computed error is negative.

For GaAs, $l=172$ and $t=59$ GPa. The first-order excess is 1.28 TPa⁻¹, against 1.58 TPa⁻¹ from the full calculation. About 59% of the first-order value comes from the $1/t^2$ term and 34% from the mixing term.

## Choosing a cheaper approximation

The relative errors below refer to the full three-branch result.

| Input | Error in $\langle A\rangle$ | Error in mobility |
|---|---:|---:|
| Averaged moduli | +15.3% | −13.3% |
| Averaged velocities | +17.1% | −14.6% |
| [100] velocities | +3.1% | −3.0% |
| Bound $A_B$ | −0.64% | +0.65% |

For averaged velocities, the two transverse means are averaged and squared: $5300\times(2990.5)^2=47.4$ GPa. This is softer than the averaged modulus and worsens the result.

Other single directions do worse. With the mean of the two transverse moduli as $c_t$, the error in $\langle A\rangle$ is +20% for [110] and +29% for [111].

The [100] choice sets $c_l=C_{11}=l+C$ and $c_t=C_{44}=t$. The same expansion gives the error
$$-\frac{C}{385}\left(\frac{72}{l^2}+\frac{32}{lt}-\frac{16}{t^2}\right)+O(C^2).$$
The negative term cancels about four fifths of the other two for these moduli, leaving 0.14 TPa⁻¹ at first order. The full difference is 0.32 TPa⁻¹. The first-order cancellation is complete at $t/l\simeq0.30$, and GaAs has $t/l=0.34$. A crystal with a similar ratio and similar anisotropy can benefit in the same way, but the choice is not safe in general: with $C_{11}$ and $C_{12}$ held fixed and $C_{44}$ raised to 90 GPa, the error in $\langle A\rangle$ grows to 11%.

The bound takes one $2\times2$ solve. In GPa, $B_{LL}=50.71$, $B_{TT}=24.77$ and $B_{LT}=2.20$, which give $A_B=10.245$ TPa⁻¹. For these moduli it can replace the full average when equipartition holds and branch shares are not needed. Its error grows as $C^2$ for weak anisotropy, so it should be checked against the full average before use in a more anisotropic crystal.

## Limits of the model and the real material

The mobility uses rough typical values $e_{14}=0.16$ C/m², relative permittivity 12.9 and $m=0.067m_e$. At $E=kT$ the piezoelectric rate is $3.05\times10^{10}$ s⁻¹. With $e/m=2.625\times10^{12}$ C/kg,
$$\mu=2.625\times10^{12}\,\frac{8}{3\sqrt\pi}\,\frac1{3.05\times10^{10}}\simeq129\ \text{m}^2/\text{Vs},$$
or $1.29\times10^6$ cm²/Vs. Since $\mu\propto e_{14}^{-2}$, a value of $e_{14}$ larger by 10% would lower it by 17%. Such a change is comparable with the error of the averaged moduli. The permittivity and moduli are also room-temperature values. Since $\mu\propto\varepsilon^2$, a low-temperature permittivity near 12.5 lowers the mobility by about 7%, and by about 5% once the slightly stiffer low-temperature moduli are used as well. The relative errors of the isotropic recipes change by only 0.1 to 0.2 percentage points.

Equipartition requires $x=\hbar v_\lambda q/kT\ll1$. The quantum occupation multiplies each branch by $(x/2)\coth(x/2)=1+x^2/12+\cdots$. At $E=kT$ the largest longitudinal $x$, using the mean velocity, is 0.153, and the rate rises by 0.05%. This figure does not include the electron's energy change. Because thermal $q$ scales as $T^{1/2}$, $x$ scales as $T^{-1/2}$ and reaches about one near 1 K. There the velocities enter separately and $\mathbf g\Gamma^{-1}\mathbf g$ no longer suffices.

The piezoelectric field also stiffens the lattice: $\Gamma'=\Gamma+\kappa\mathbf g\mathbf g^T$, with $\kappa=e_{14}^2/\varepsilon$. The vector $\Gamma^{-1}\mathbf g/(1+\kappa A)$ solves $\Gamma'\mathbf y=\mathbf g$, so $A'=A/(1+\kappa A)$. The mean falls by 0.26%. Screening by $10^{14}$ electrons/cm³ lowers the rate at $E=kT$ by 2.0%. Degeneracy and nonparabolicity are small, with $n/N_c=0.005$ and $kT/E_g=0.002$. The effect of nonparabolicity on the mobility is larger than this last ratio, a decrease of about 1% in a simple Kane-band estimate that includes the Bloch overlap factor, and of about 2% from the nonparabolic dispersion alone.

The largest omission in a real sample is other scattering. For $10^{14}$ ionized impurities/cm³, the Born estimate at $E=kT$ is $1.20\times10^{11}$ s⁻¹, four times the piezoelectric rate. The Born approximation is marginal here, because $ka_B\approx0.8$ with $a_B$ the donor Bohr radius; a partial-wave treatment of the screened donor potential gives a rate about 20% lower, three times the piezoelectric rate. Deformation-potential scattering adds $6.4\times10^9$ s⁻¹ for a rough 7 eV potential, and polar-optical absorption about $2\times10^8$ s⁻¹. With the Born value, piezoelectric scattering is 19% of the summed rate (23% with the partial-wave value), and the 15.3% error of the averaged moduli changes that sum by about 3%. With impurities removed it would change the sum by about 13%. These figures are for $E=kT$. Averaged over the thermal distribution, the same error lowers the total mobility by about 4% with the impurities and 9% without them. The quoted mobility is thus one contribution, not a prediction of the measured total. The remaining values are in the numerical output.

## Calculated quantities

```
C11, C12, C44 = 119, 54, 59 GPa
density = 5.3 g/cm3; e14 = 0.16 C/m2
relative permittivity static, optical = 12.9, 10.9
mass = 0.067 m_e; T = 40 K; kT = 3.447 meV
electrons, impurities = 1.0e+14, 1.0e+14 cm-3
deformation potential = 7.0 eV; optical phonon = 36 meV; gap = 1.5 eV
anisotropy C = -53.0 GPa; 2C44/(C11-C12) = 1.815
[110] slow TA: v = 2476 m/s, h^2 = 0.000
[110] fast TA: v = 3336 m/s, h^2 = 1.000
[110] LA: v = 5240 m/s, h^2 = 0.000
slow TA: v min, mean, max on grid = 2477, 2769, 3335 m/s
fast TA: v min, mean, max on grid = 2809, 3212, 3336 m/s
LA: v min, mean, max on grid = 4740, 5162, 5396 m/s
slow TA: contribution to <A> = 1.592 TPa^-1, share = 15.4 %
fast TA: contribution to <A> = 6.097 TPa^-1, share = 59.1 %
LA: contribution to <A> = 2.622 TPa^-1, share = 25.4 %
<A> = 10.311 TPa^-1; e14^2<A>/eps = 0.00231
grid 8 x 16: relative error total = 2.2e-04, slow TA = 1.4e-01
grid 16 x 32: relative error total = 9.6e-09, slow TA = 6.4e-03
grid 24 x 48: relative error total = 4.5e-13, slow TA = 2.4e-03
averaged moduli c_l, c_t = 140.2, 48.4 GPa
their LA, TA contributions = 2.445, 9.445 TPa^-1
moduli from mean velocities c_l, c_t = 141.2, 47.4 GPa
coupling-weighted transverse modulus = 54.18 GPa
piezoelectric mobility = 1.294e+06 cm2/Vs
averaged moduli: <A> = 11.891 TPa^-1 (+15.3 %), mobility = 1.122e+06 cm2/Vs (-13.3 %)
averaged velocities: <A> = 12.073 TPa^-1 (+17.1 %), mobility = 1.105e+06 cm2/Vs (-14.6 %)
[100] velocities: <A> = 10.629 TPa^-1 (+3.1 %), mobility = 1.256e+06 cm2/Vs (-3.0 %)
closed bound: <A> = 10.245 TPa^-1 (-0.64 %), mobility error = +0.65 %
distorted distribution: mobility change = +0.180 %
largest LA phonon energy / kT at E=kT = 0.153
quantum occupation: elastic rate change = +0.054 %
screening: rate change = -1.98 %; Debye length = 157 nm
piezoelectric stiffening: <A> change = -0.264 %
degeneracy n/Nc = 0.0047; nonparabolicity kT/gap = 0.0023
rate at E=kT, piezoelectric = 3.05e+10 1/s
rate at E=kT, deformation potential = 6.39e+09 1/s
rate at E=kT, ionized impurities (Born) = 1.20e+11 1/s
rate at E=kT, polar optical absorption = 2.25e+08 1/s
```
